# Electron spin with one 29Si nucleus: exact levels and second-order shift

## An off-centre doublet

Take an electron spin in an oxide, with $g=2.0005$, in a spectrometer running at 9.5 GHz. If the silicon atom that carries the spin has no nuclear moment, the resonance lies at 339.29 mT. If the atom is $^{29}$Si, with an isotropic hyperfine coupling of magnitude 1180 MHz, there are two lines, at 316.82 and 359.13 mT. The lower is 22.47 mT from the unsplit line and the upper 19.84 mT. Why are the two distances unequal?

The model is one electron spin $S=1/2$ and one nuclear spin $I=1/2$ in a field $B\ge 0$ along $z$:

$$H=g\mu_B B\,S_z-g_n\mu_N B\,I_z+A\,\mathbf S\cdot\mathbf I .$$

The spin operators are dimensionless and $A$ is an energy of either sign. For $^{29}$Si, $g_n$ is negative. I use the short forms

$$k=g\mu_B,\qquad n=g_n\mu_N,\qquad a=A/h,$$

and assume $k>|n|$. In the example $a=-1180$ MHz, $k/h=27.999$ MHz/mT and $n/h=-0.00846$ MHz/mT, from the rounded value $g_n=-1.11$. A state $|{+}{-}\rangle$ has electron projection $+1/2$ and nuclear projection $-1/2$.

## Simple case: keep the $z$ components

First replace $\mathbf S\cdot\mathbf I$ by $S_zI_z$. The product states are then eigenstates, with energies

$$E(m_S,m_I)=kBm_S-nBm_I+Am_Sm_I .$$

An electron resonance changes $m_S$ from $-1/2$ to $+1/2$ at fixed $m_I$. The nuclear Zeeman energy is the same in both states and cancels:

$$h\nu=kB+Am_I=kB\pm\tfrac12A .$$

At fixed frequency the lines lie at $B=(h\nu\mp A/2)/k$, placed symmetrically about

$$B_0=\frac{h\nu}{k}.$$

With the example's numbers each line would be $1180/(2\times 27.999)=21.07$ mT from $B_0$. For $A=0$ the lines merge, as they must. This case gives the splitting but no asymmetry, so the asymmetry has to come from the transverse part of the coupling.

## The full coupling: four levels

With $S_\pm=S_x\pm iS_y$ and $I_\pm=I_x\pm iI_y$,

$$S_+I_-+S_-I_+=2(S_xI_x+S_yI_y),$$

because the cross terms cancel in the sum. Hence

$$\mathbf S\cdot\mathbf I=S_zI_z+\tfrac12(S_+I_-+S_-I_+).$$

The added term turns one spin up and the other down, so $S_z+I_z$ is conserved. It gives zero on $|{+}{+}\rangle$ and $|{-}{-}\rangle$, which remain eigenstates:

$$E_1=\frac A4+\frac{(k-n)B}{2},\qquad E_4=\frac A4-\frac{(k-n)B}{2}.$$

The states $|{+}{-}\rangle$ and $|{-}{+}\rangle$ both have $S_z+I_z=0$ and can mix. Their diagonal energies are

$$-\frac A4+\frac{(k+n)B}{2},\qquad -\frac A4-\frac{(k+n)B}{2}.$$

For spin 1/2 the raising and lowering operators have unit matrix elements, so the off-diagonal element is $A/2$. Define

$$D=(k+n)B,\qquad R=\sqrt{D^2+A^2}.$$

The block is

$$-\frac A4\begin{pmatrix}1&0\\0&1\end{pmatrix}+\frac12\begin{pmatrix}D&A\\A&-D\end{pmatrix}.$$

The second matrix, without its factor $1/2$, has zero trace and determinant $-(D^2+A^2)$, so its eigenvalues are $\pm R$. Therefore

$$E_2=-\frac A4+\frac R2,\qquad E_3=-\frac A4-\frac R2 .$$

To find the states, put $D=R\cos\theta$ and $A=R\sin\theta$, with $-\pi/2\le\theta\le\pi/2$. Then

$$\begin{pmatrix}\cos\theta&\sin\theta\\\sin\theta&-\cos\theta\end{pmatrix}
\begin{pmatrix}\cos(\theta/2)\\\sin(\theta/2)\end{pmatrix}
=\begin{pmatrix}\cos(\theta-\theta/2)\\\sin(\theta-\theta/2)\end{pmatrix},$$

which is the same vector again. The other eigenvector is orthogonal to it:

$$|2\rangle=\cos\tfrac\theta2|{+}{-}\rangle+\sin\tfrac\theta2|{-}{+}\rangle,$$
$$|3\rangle=-\sin\tfrac\theta2|{+}{-}\rangle+\cos\tfrac\theta2|{-}{+}\rangle .$$

These four energies are exact for the stated Hamiltonian, at any field and for either sign of $A$. They agree with numerical diagonalization from zero field to 100 T, for both signs of $A$ and of $n$. Turning the field to an oblique direction leaves them unchanged, as an isotropic coupling requires.

**Limit of zero field.** Here $D=0$ and $R=|A|$. Three levels lie at $A/4$ and one at $-3A/4$: a triplet and a singlet. For negative $A$ the singlet is $|2\rangle$, since $\theta=-\pi/2$ gives $(|{+}{-}\rangle-|{-}{+}\rangle)/\sqrt2$, and it lies highest.

**The example at 340 mT.** With $D/h=9516.9$ MHz and $R/h=9589.8$ MHz, the levels are

- $E_1/h=4466.4$ MHz,
- $E_2/h=5089.9$ MHz,
- $E_3/h=-4499.9$ MHz,
- $E_4/h=-5056.4$ MHz.

Level 2 is above level 1 because $A$ is negative. The order can reverse at high field. Setting $E_1=E_2$ gives $A+(k-n)B=R$. Squaring, and using $(k+n)^2-(k-n)^2=4kn$,

$$2A(k-n)B=4knB^2,\qquad B_\times=\frac{A(k-n)}{2kn}\quad(B>0).$$

This is positive when $A$ and $n$ have the same sign. The left side before squaring is then $A(k^2+n^2)/(2kn)>0$, so the root is genuine. Here $B_\times\approx70$ T (69.8 T with $g_n=-1.11$, 69.7 T with $g_n=-1.1106$), far above the fields of this example.

## Which transitions are the electron resonances?

Let the microwave field act on the electron through $S_x$. From $S_x|{+}{+}\rangle=\tfrac12|{-}{+}\rangle$ and $S_x|{-}{-}\rangle=\tfrac12|{+}{-}\rangle$,

$$|\langle1|S_x|3\rangle|^2=|\langle2|S_x|4\rangle|^2=\tfrac14\cos^2\tfrac\theta2,$$
$$|\langle1|S_x|2\rangle|^2=|\langle3|S_x|4\rangle|^2=\tfrac14\sin^2\tfrac\theta2 .$$

The pairs 1–4 and 2–3 have no matrix element, since $S_x$ changes $S_z+I_z$ by one unit. Using $\cos^2(\theta/2)=(1+D/R)/2$, the strong value at 340 mT is

$$\tfrac18\left(1+\frac{9516.9}{9589.8}\right)=0.24905,$$

and the weak value is 0.0010. The mixing angle is $-7.1^\circ$. The strong transitions 1–3 and 2–4 are the electron resonances, with the nucleus nearly a spectator.

**Limits.** At high field, with the direct drive of the nucleus left out, the weak strengths vanish as $\theta\to0$. At zero field all four strengths equal $1/8$, and the division into electron and nuclear transitions loses its meaning.

## Fixed field: both lines move up

Subtract the levels, labelling each line by the nuclear projection it has at high field:

$$h\nu_+=E_1-E_3=\frac A2+\frac{(k-n)B+R}{2},$$
$$h\nu_-=E_2-E_4=-\frac A2+\frac{(k-n)B+R}{2}.$$

Since $(k-n)B=2kB-D$, both can be written as

$$h\nu_\pm=kB\pm\frac A2+\frac{R-D}{2}.$$

The separation at fixed field is $|A|$, with no higher-order correction in this model. The mean is raised by $(R-D)/2$. For $|A|<D$, expanding the square root gives

$$R=D\left(1+\frac{A^2}{2D^2}-\frac{A^4}{8D^4}+\dots\right),$$
$$\frac{R-D}{2}=\frac{A^2}{4D}-\frac{A^4}{16D^3}+\dots$$

The first term is the second-order frequency shift, expressed as an energy. Perturbation theory shows its origin. The flip-flop element $A/2$ connects two levels a distance $D$ apart, so it pushes $|{+}{-}\rangle$ up and $|{-}{+}\rangle$ down by $(A/2)^2/D=A^2/(4D)$. One resonance has the raised level as its upper state; the other has the lowered level as its lower state. Both resonance energies therefore increase, whatever the sign of $A$.

At 340 mT,

$$\frac{A^2}{4Dh}=\frac{1180^2}{4\times9516.9}\ \text{MHz}=36.58\ \text{MHz},$$

while the exact shift is 36.44 MHz. The difference of 0.14 MHz is the size of the fourth-order term. Halving $A$ at the same field reduces this difference by a factor 15.9, close to the 16 expected of a fourth power. The first few terms become less accurate as $D$ approaches $|A|$, and the series diverges for $D<|A|$; the square-root formula holds throughout.

## Fixed frequency: the midpoint moves down

A spectrometer usually holds $\nu$ and sweeps $B$. If the coupling raises a resonance energy by $A^2/(4D)$, the condition $h\nu_\pm=h\nu$ is met at a lower field. To leading order, with $|n|\ll k$ and $D\simeq h\nu$, the shift is

$$\delta B\simeq-\frac{A^2}{4k\,h\nu}.$$

For the positions beyond this order, put $W=h\nu\mp A/2$. The resonance condition is

$$2W-(k-n)B=R .$$

Square both sides:

$$4W^2-4W(k-n)B+(k-n)^2B^2=(k+n)^2B^2+A^2 .$$

Collect terms, divide by four, and use $W^2-A^2/4=h\nu(h\nu\mp A)=C$:

$$knB^2+W(k-n)B-C=0 .$$

Squaring may have added a false root, so return to the physical condition. Each resonance energy rises steadily with field, because its derivative

$$\frac{k-n}{2}+\frac{(k+n)^2B}{2R}$$

is positive. At zero field the two energies are 0 and $|A|$. For $h\nu>|A|$ each line therefore occurs at one field. Below $|A|$ the upper of these two resonances cannot be reached, and one of the two remains. The spectrum does not reduce to a single line, however: one of the transitions 1–2 and 3–4 then comes into resonance, and at low field it need not be weak. With the example's parameters at 944 MHz it lies at 22.5 mT with strength 0.066, against 0.218 for the line at 46.7 mT.

For $n>0$ the quadratic has roots of opposite sign, and the positive one is physical. For $n<0$ both roots are positive. The larger exceeds half their sum, $W(k+|n|)/(2k|n|)$. This is at least $2W/(k+|n|)$, because $(k+|n|)^2\ge4k|n|$. The larger root thus makes $2W-(k-n)B$ negative, which $R$ cannot be, so the smaller is physical. One expression covers both signs:

$$B_\pm=\frac{2C}{W(k-n)+\sqrt{W^2(k-n)^2+4knC}} .$$

It agrees with a root search on the numerical eigenvalues at 3, 9.5 and 34 GHz.

**Limit of negligible nuclear Zeeman energy.** For $n\to0$ this becomes $B_\pm=C/(kW)$. With $x=A/(h\nu)$,

$$B_\pm=B_0\frac{1\mp x}{1\mp x/2}=B_0\left[2-\frac{1}{1\mp x/2}\right].$$

The geometric series then gives

$$B_\pm=B_0\left(1\mp\frac x2-\frac{x^2}{4}\mp\frac{x^3}{8}-\dots\right).$$

The linear term is the symmetric splitting of the simple case. The quadratic term moves both lines down. Adding and subtracting the closed forms over their common denominator gives the midpoint $B_m$ and separation $\Delta B$:

$$B_m=B_0\frac{1-x^2/2}{1-x^2/4},\qquad \Delta B=B_0\frac{|x|}{1-x^2/4}.$$

Now the opening numbers can be read. Here $|x|=1180/9500=0.1242$, so the second-order midpoint shift is

$$-339.29\times\frac{0.1242^2}{4}\ \text{mT}=-1.31\ \text{mT}.$$

The exact midpoint is 337.98 mT, also 1.31 mT below $B_0$ at this precision. The distances 22.47 and 19.84 mT differ by twice this shift, 2.63 mT. The nuclear Zeeman energy changes the midpoint by only $4\times10^{-4}$ mT.

**Changing the frequency at fixed $A$ and $g$.** At 34 GHz the midpoint shift falls to $-0.366$ mT, and the second-order value agrees to that precision. At 3 GHz it grows to $-4.31$ mT, while second order gives $-4.14$ mT, about 4% too small in magnitude. Since $|x|=0.393$ there, the factor $1/(1-x^2/4)$ accounts for the difference.

## Reading the doublet backwards

Suppose that the two line fields are measured and $g$ and $|A|$ are wanted. Taking $B_m$ for $B_0$ gives $g=2.0083$, too high by 0.0078. Taking $k\Delta B/h$ for $|a|$, even with the right $g$, gives 1184.6 MHz, too high by 0.39%. The error in $g$, taken relative to $g$, is also 0.39%. The two agree because the ratios $B_0/B_m$ and $k\Delta B/|A|$ are both $1+x^2/4$ to leading order.

For an isotropic coupling and $h\nu>|A|$, both errors can be removed. Let $r=B_m/\Delta B$. Dividing the two formulas gives

$$r=\frac{1-x^2/2}{|x|},\qquad \frac{x^2}{2}+r|x|-1=0,$$

whose positive solution is

$$|x|=-r+\sqrt{r^2+2}.$$

Then $|A|=|x|h\nu$, and

$$B_0=B_m\frac{1-x^2/4}{1-x^2/2},\qquad g=\frac{h\nu}{\mu_BB_0}.$$

For the example $r=337.978/42.307=7.989$ and $|x|=0.1242$. Applied to the fields calculated with the nuclear Zeeman term, this recovers $g=2.0005$ and $|a|=1180.0$ MHz.

The sign of $A$ is not recovered. Replacing $A$ by $-A$ turns the condition for $B_+$ into that for $B_-$, so the lines exchange nuclear labels and the pair of fields is unchanged.

**Limit of weak coupling.** When $r$ is large, $\sqrt{r^2+2}\simeq r+1/r$, so $|x|\simeq1/r$. This is the simple reading $|A|\simeq h\nu\,\Delta B/B_m$.

## Beside a real oxide centre

The parameters are rough values for an E′-like centre, an unpaired electron on a silicon atom in SiO$_2$. It suits this model because its hyperfine coupling is mainly isotropic. In the P$_b$ centre at the Si/SiO$_2$ interface the anisotropic part is larger relative to the isotropic part, and the full tensor is needed. Even for the E′-like centre, isotropy is the assumption to examine first. Take an axial part $T/h=-60$ MHz, with $A_\parallel=A+2T$ and $A_\perp=A-T$. At 9.5 GHz, full diagonalization gives a separation of 46.6 mT and a midpoint shift of $-1.18$ mT with the axis along the field. With the axis across the field they are 40.2 mT and $-1.39$ mT. Orientation thus changes the separation by 6.4 mT, while these two midpoint shifts stay within about 10% of the isotropic value. The isotropic inversion of the previous section is nevertheless affected, because it infers the shift from the separation: applied to these line fields it returns $g=1.9981$ and $|a|=1297$ MHz with the axis along the field, and $g=2.0017$ and $|a|=1121$ MHz with the axis across it, instead of 2.0005 and 1180 MHz.

The smaller shift for the parallel axis has a direct reason: the flip-flop term then contains $A_\perp$ alone, so the leading shift is multiplied by $(A_\perp/A)^2=(1120/1180)^2=0.90$.

Disorder in the glass also matters. A full spread of 3 mT in $A/k$, another rough input, spreads the low-field line over 1.7 mT and the high-field line over 1.3 mT. They differ because differentiating the closed form gives

$$\left|\frac{dB}{d|x|}\right|=\frac{B_0}{2(1\mp|x|/2)^2},$$

with the minus sign for the low-field line. These widths are comparable with the second-order shift. In a disordered oxide, therefore, the isotropic formulas give starting values, and a careful fit should include distributions of orientation and coupling. A $g$ anisotropy of 0.001 adds a field spread of about 0.17 mT.

Finally, there is the question of visibility. With a rough $^{29}$Si abundance of 4.7% and one strongly coupled silicon site, each satellite has an area of about

$$\frac{0.047/2}{0.953}=2.5\%$$

of the unsplit line. This estimate assumes equal transition strengths and no difference in saturation. At 300 K, $h\nu/(k_{\rm B}T)=0.0015$, so the populations of the levels are nearly equal. Temperature does not enter the line positions as long as $g$ and $A$ are held fixed. The remaining digits are in the numerical output below.

## Numbers as computed

```
input g = 2.0005, g_n = -1.11 (no unit)
input a = A/h = -1180 MHz
input microwave frequency = 9500 MHz
k/h = 27.99949 MHz/mT
n/h = -0.008461 MHz/mT
field for level table = 340 mT
D/h = 9516.949 MHz, R/h = 9589.824 MHz
E1/h = 4466.351 MHz
E2/h = 5089.912 MHz
E3/h = -4499.912 MHz
E4/h = -5056.351 MHz
mixing angle theta = -7.068 deg
strong |<Sx>|^2 = 0.249050 (no unit)
weak |<Sx>|^2 = 0.000950 (no unit)
resonances at this field = 8966.263, 10146.263 MHz
k B/h = 9519.826 MHz
exact frequency shift = 36.4373 MHz
second-order frequency shift = 36.5768 MHz
remainder ratio on halving a = 15.909 (no unit)
|x| = |a|/nu = 0.12421 (no unit)
unsplit line B0 = 339.2919 mT
exact line fields = 316.8244, 359.1312 mT
second-order line fields = 316.9114, 359.0551 mT
doublet midpoint = 337.9778 mT
doublet separation = 42.3069 mT
distances from B0: low 22.4676, high 19.8393 mT
at 3000 MHz: lines 80.913, 124.753 mT; shift exact -4.3121, 2nd order -4.1441 mT
at 9500 MHz: lines 316.824, 359.131 mT; shift exact -1.3141, 2nd order -1.3087 mT
at 34000 MHz: lines 1192.864, 1235.020 mT; shift exact -0.3659, 2nd order -0.3657 mT
naive g from midpoint = 2.00828 (no unit)
naive g error = 0.00778 (no unit)
naive |a| from separation = 1184.570 MHz
recovered g = 2.000502 (no unit)
recovered |a| = 1180.0027 MHz
upper-level crossing field = 69.75 T
rough anisotropy T/h = -60 MHz
axis along field: separation 46.592, shift -1.1849 mT
axis across field: separation 40.164, shift -1.3890 mT
rough g anisotropy = 0.001 (no unit)
field spread from g anisotropy = 0.170 mT
rough full spread of A/(g muB) = 3.0 mT
resulting line spreads: low 1.705, high 1.330 mT
nuclear Zeeman effect on midpoint = -3.96e-04 mT
h nu/(kB T) at 300 K = 0.00152 (no unit)
rough 29Si abundance = 4.7 %
one satellite / unsplit line area = 2.47 %
```
